# Does velocity overshoot beyond the barrier raise the ballistic current?

**Question**

I am comparing two short transistor channels without scattering. They have the same source, temperature, drain bias and barrier height. Past the top of the barrier, the band edge falls gently in one and steeply in the other, so at a given position the electrons in the steep channel are faster. Since $J=qnv$, I would expect the steep channel to carry more current. Is that right? And if not, why are device designers interested in a steep fall near the source?

**Answer**

No. In the collisionless classical model the two channels carry the same current. The expectation holds $n$ fixed while $v$ rises, but what the source and barrier fix is the product $nv$.

**What continuity says, and what it leaves open**

Let $x$ point from source to drain, let $n$ be the electron density per area and $v$ the mean velocity along $x$. I take $q>0$ and write $J$ for the magnitude of the current per channel width. Without generation or recombination,

$$\frac{\partial n}{\partial t}+\frac{\partial (nv)}{\partial x}=0 ,$$

so in steady state $nv=J/q$ is the same at every $x$. Within one channel, $n$ must therefore fall by the factor by which $v$ rises. This does not yet answer your question, because two channels could have two different constants. We need to know what sets $J$.

**What sets the current**

Assume one subband of mass $m$, spin degeneracy 2 and one valley. Its edge has its highest point at $x=0$, which I take as the zero of energy, and lies at $-U(x)$ beyond it. Let $U$ grow steadily towards the drain. The edge depends on $x$ alone, so a collisionless electron keeps its $k_y$ and its energy of motion along $x$,

$$\varepsilon=\frac{\hbar^2k_x^2}{2m}-U(x).$$

Occupation is constant along a trajectory, so each state at $x>0$ is filled according to the contact its trajectory comes from:

- $k_x>0$, $\varepsilon>0$: the electron came over the top from the source.
- $k_x>0$, $\varepsilon<0$: it came from the drain and was turned back by the barrier.
- $k_x<0$: it came from the drain.

Let $\eta_S$ and $\eta_D$ be the source and drain Fermi levels measured from the barrier top, in units of $kT$. For a barrier several $kT$ above the source Fermi level, Maxwell statistics give the occupation $e^{\eta}\,e^{-\varepsilon/kT}\,e^{-\hbar^2k_y^2/2mkT}$. The density of states in $k$ space is $2/(2\pi)^2$, and the $k_y$ integral is

$$\int_{-\infty}^{\infty}e^{-\hbar^2k_y^2/2mkT}\,dk_y=\frac{\sqrt{2\pi mkT}}{\hbar}.$$

The flux arriving from the source is therefore

$$F_S=\frac{1}{2\pi^2}\,\frac{\sqrt{2\pi mkT}}{\hbar}\,e^{\eta_S}\int_{\varepsilon>0}v_x\,e^{-\varepsilon/kT}\,dk_x .$$

At fixed $x$, $d\varepsilon=\hbar^2k_x\,dk_x/m=\hbar v_x\,dk_x$. Hence $v_x\,dk_x=d\varepsilon/\hbar$: the velocity cancels against the density of states. The integral becomes $\frac1\hbar\int_0^\infty e^{-\varepsilon/kT}d\varepsilon=kT/\hbar$, and

$$F_S=\frac{kT\sqrt{2\pi mkT}}{2\pi^2\hbar^2}\,e^{\eta_S}=\frac N2\,v_T\,e^{\eta_S},\qquad N=\frac{mkT}{\pi\hbar^2},\quad v_T=\sqrt{\frac{2kT}{\pi m}} .$$

Drain electrons with $\varepsilon>0$ give the same expression with $\eta_D$ and the opposite sign. Those with $\varepsilon<0$ occupy $+k_x$ and $-k_x$ equally and carry no net flux. Thus

$$J=q\,\frac N2\,v_T\left(e^{\eta_S}-e^{\eta_D}\right).$$

$U(x)$ has dropped out. The lower limit $\varepsilon=0$ is set at the top, and the rest of the fall does not enter.

The cancellation does not need a parabolic band. In general $v_x=\hbar^{-1}\,\partial E/\partial k_x$, so $v_x\,dk_x=dE/\hbar$ at fixed $k_y$, and the lowest energy that can pass is still set at the top, provided the band is wider than the fall, so that no electron is reflected at the upper band edge.

**How the density makes room for the velocity**

For the density, the factor $v_x$ is absent and nothing cancels. Write $u=U/kT$ and $s=\hbar k_x/\sqrt{2mkT}$. Source electrons have $s>\sqrt u$, so

$$n_S=\frac{1}{2\pi^2}\,\frac{\sqrt{2\pi mkT}\,\sqrt{2mkT}}{\hbar^2}\,e^{\eta_S+u}\int_{\sqrt u}^{\infty}e^{-s^2}ds .$$

The integral is $\frac{\sqrt\pi}{2}\,\mathrm{erfc}\sqrt u$, and the constants combine to $mkT/(2\pi\hbar^2)=N/2$. Drain electrons fill all $s<0$, which contributes a factor 1, and $0<s<\sqrt u$, which contributes $\mathrm{erf}\sqrt u$. Altogether

$$n=\frac N2\,e^{u}\left[e^{\eta_S}\,\mathrm{erfc}\sqrt u+e^{\eta_D}\left(1+\mathrm{erf}\sqrt u\right)\right].$$

Where the drain terms are negligible, dividing $J/q$ by $n$ gives

$$v=\frac{v_T}{e^{u}\,\mathrm{erfc}\sqrt u}.$$

Two limits show what this means.

- Near the top, $\mathrm{erfc}\sqrt u\approx1-2\sqrt{u/\pi}$, so $v\approx v_T(1+2\sqrt{u/\pi})$. The electrons start with the thermal injection velocity $v_T$.
- Far below the top, integration by parts gives $\int_{\sqrt u}^\infty e^{-s^2}ds\approx \frac{e^{-u}}{2\sqrt u}\left(1-\frac1{2u}\right)$, hence $e^u\,\mathrm{erfc}\sqrt u\approx\frac{1}{\sqrt{\pi u}}\left(1-\frac1{2u}\right)$. To leading order $v\approx v_T\sqrt{\pi u}=\sqrt{2U/m}$, the velocity of free fall from rest.

"Overshoot" here means a velocity above the steady value that scattering would permit in the local field. Without scattering there is no such steady value, and the overshoot is simply this acceleration.

A picture in time is useful too. If electrons arrive at a rate $F$ per width and spend a mean time $\bar t$ in a slab of length $w$, the slab holds $F\bar t$ of them per width, so its mean density is $F\bar t/w$. Faster electrons leave sooner, and fewer are present at any moment. Their arrival rate was settled upstream.

**Numbers for an indium oxide channel**

Take a 3 nm In2O3 film at 300 K ($kT=25.85$ meV) with the rough mass $0.20\,m_0$. I choose the source Fermi level 0.10 eV below the barrier top, a drain bias of 0.50 V, and

$$U(x)=0.70\ \text{eV}\,\left[1-e^{-(x/\ell)^2}\right],$$

with $\ell=36$ nm (gentle) or 18 nm (steep). The source side is the same in both.

Here $N=2.160\times10^{12}$ cm⁻² and $v_T=1.203\times10^7$ cm/s. With $e^{\eta_S}=e^{-0.10/0.02585}=0.0209$, the density at the top is $1.080\times10^{12}\times0.0209=2.26\times10^{10}$ cm⁻². Then

$$J=1.602\times10^{-19}\times2.257\times10^{10}\times1.203\times10^{7}=0.0435\ \text{A/cm}=4.35\ \mu\text{A}/\mu\text{m}.$$

| Fall | $x$ (nm) | $U$ (eV) | $n$ (10¹⁰ cm⁻²) | $v$ (10⁷ cm/s) |
|---|---|---|---|---|
| both | 0 | 0 | 2.257 | 1.203 |
| gentle | 5 | 0.013 | 1.170 | 2.320 |
| gentle | 10 | 0.052 | 0.757 | 3.585 |
| gentle | 15 | 0.112 | 0.558 | 4.863 |
| steep | 5 | 0.052 | 0.757 | 3.585 |
| steep | 10 | 0.186 | 0.447 | 6.073 |
| steep | 15 | 0.350 | 0.348 | 7.799 |

Density and current were also integrated separately over momentum at each of these depths, and the current is 4.35 µA/µm in every row. At 10 nm the steep channel has 1.694 times the velocity and 0.590 times the density of the gentle one; the product is 1.

The residence-time picture can be tested without the density formula. I launched 4000 electrons from the top of each profile with the speeds of a thermal flux and followed Newton's equation. All of them passed 45 nm in both cases. Their mean time between 9 and 11 nm was 5.59 fs in the gentle fall and 3.30 fs in the steep one. With $v_T=0.1203$ nm/fs, the slab density relative to the top is $v_T\bar t/w=0.1203\times5.59/2=0.336$ and $0.1203\times3.301/2=0.199$. The densities at the centre of the slab give $0.7572/2.2567=0.336$ and $0.4470/2.2567=0.198$.

The last row already shows some drain electrons. Relative to the top density they contribute about $2e^{(0.350-0.50)/0.02585}\approx0.006$, out of a total of 0.154. This 4 % lowers the mean velocity from about 8.1 to $7.8\times10^7$ cm/s.

In the drain itself the effect is enormous. There the Fermi level lies above the band edge, so Fermi statistics are needed. They give $n=8.4\times10^{12}$ cm⁻² and a mean velocity of merely $3.2\times10^4$ cm/s. The current is 4.32 µA/µm both there and at the top, 0.7 % below the Maxwell value. The overshoot has vanished from the average, and the current has not noticed.

**What does change the current**

The barrier does. If its top is lowered by $\delta$ at fixed bias, both $\eta_S$ and $\eta_D$ rise by $\delta/kT$, and $J$ grows by $e^{\delta/kT}$. For 10 meV that is a factor of 1.47. So a 69 % higher velocity at 10 nm brings no extra current, while a barrier change of less than half of $kT$ brings 47 %.

The result also fails if the edge rises above the first top again. A second maximum higher by $\delta$ passes only electrons with $\varepsilon>\delta$, which are a fraction $e^{-\delta/kT}$ of the source flux. With a 10 meV higher bump placed in the steep fall, 0.679 of the launched electrons got through, as $e^{-10/25.85}=0.679$ requires.

**Why a steep fall can still help**

Real channels scatter, and this is the assumption that matters most here. Take a mobility of $\mu=150$ cm²/Vs and let each collision give the electron a new thermal velocity after exponentially distributed flights of mean time $\tau$. In a uniform field with acceleration $a$, the drift velocity is $\langle at^2/2\rangle/\langle t\rangle=a\tau$, so $\tau=\mu m/q=17$ fs. Collisions are allowed only beyond the top, so an electron scattered back across it is counted as returned to the source and lost to the current.

Following 10,000 electrons in each profile gives 0.56 of the ballistic current for the gentle fall and 0.74 for the steep one, with a statistical uncertainty of about 0.005. The steep channel now carries about 1.3 times as much, at the same barrier height and the same incoming flux. These fractions depend on the collision model: collisions on the source side, which are left out here, would change them, and so would elastic collisions, which leave an electron its energy.

The gain comes from fewer returns. An electron thermalised several $kT$ below the top rarely has the energy to climb back; one scattered elastically keeps its energy and can return from further down. The edge has fallen by $kT$ after 7.0 nm in the gentle profile and after 3.5 nm in the steep one, so the steep fall shortens the stretch from which return is likely. Velocity overshoot may accompany this gain, but the speed of electrons already safely past that stretch does not produce it: with thermalising collisions, an electron thermalised $3kT$ below the top returns with a probability of only about 1 % in either profile, so a steeper fall beyond that depth has few returns left to prevent.

**How far the example is from a real device**

A mobility of 150 cm²/Vs is optimistic for so thin an In2O3 film; a lower one would send more electrons back. The current is also that of a nearly closed transistor, far below the on-current of a scaled device. The profiles are prescribed, not solved together with the charge. The semiclassical collision picture is also at its limit: $\hbar/\tau=39$ meV exceeds $kT$, and the thermal wavelength of 9.6 nm is longer than both the free path (thermal speed times $\tau$, 3 to 4 nm depending on how the speed is averaged) and the stretch over which the edge falls by $kT$. The fractions found with scattering therefore show a trend, not a prediction. The other neglected effects are estimated below. As long as the two profiles are held as prescribed, each changes the current less than scattering does for these numbers:

- **Quantum motion.** Solving the Schrödinger equation, with a source-side fall of $0.20\ \text{eV}\,[1-e^{-(x/10\,\text{nm})^2}]$, raises the ballistic current by 4 % (gentle) and 11 % (steep). Reflection above the barrier can only reduce the current, so the net gain is due to tunnelling. The current then does depend somewhat on the profile, because a steeper fall makes the barrier thinner: tunnelling supplies about 14 % (gentle) and 24 % (steep) of the classical current, and for $\ell=9$ nm the net gain reaches 17 %. The local values in the table are classical too. At the top itself the wave solution gives 34 % (gentle) and 19 % (steep) more source-injected density and mean velocities of about 0.93 and $1.12\times10^7$ cm/s instead of $v_T$; at 5 to 15 nm the velocities change by 4 % or less.
- **Electrostatic feedback.** Fewer electrons beyond the top mean less negative charge, which tends to lower the barrier. Suppose the resulting lowering $\delta(x)$ obeys $\delta-\lambda^2\delta''=q^2|\Delta n|/C$, with screening length $\lambda$ and gate capacitance $C$, and vanishes at the contacts. At its maximum $\delta''\le0$, so $\delta$ cannot exceed the largest $q^2|\Delta n|/C$. For $C=2$ µF/cm² and the largest difference in source-injected density, $4.2\times10^9$ cm⁻², the ceiling is 0.34 meV, or 1.3 % in current. This counts source-injected electrons only; the charge of the drain electrons is taken as part of what shapes the prescribed profiles. That charge is not negligible: it lies closer to the top in the steep profile, and the same linear equation lets it raise the steep barrier relative to the gentle one by under 0.1 meV for $\lambda=3$ nm, about 1 meV for 5 nm and about 9 meV for 8 nm. Equal barrier heights are therefore an assumption of this comparison, not a result. The ceiling grows with the injected density, so an open transistor needs a self-consistent calculation.
- **Band shape.** With $E(1+\alpha E)=\hbar^2k^2/2m$ and $\alpha=0.23$ eV⁻¹, estimated from the mass and a rough gap of 2.8 eV, the velocity at 10 nm in the steep fall drops by 7 %. The current changes by 0.4 %, and it remains independent of $U$. These figures treat $0.20\,m_0$ as the mass at the subband edge. If it is the bulk mass, hard-wall confinement in 3 nm makes them 10 % and 5 %. A larger $\alpha$ of 0.5 eV⁻¹, without confinement, gives 14 % and 1 %.
- **Other channels for energy.** A parabolic hard-wall estimate puts the second subband 0.63 eV above the first, about $24\,kT$ (0.52 eV or $20\,kT$ with the $\alpha$ above), so hardly any source electrons start in it. Near the drain the kinetic energy can exceed this spacing, but in a film of uniform thickness whose edge depends on $x$ alone, an electron changes subband only by scattering. The total fall of 0.70 eV is a quarter of the gap, too little for an injected electron to create an electron–hole pair.

The values for the basic model are in the numerical output below. When you compare two profiles, ask first whether the barrier height changed, then what fraction of the injected electrons returned to the source, and, for a short barrier, how much current tunnels through it. A higher velocity further downstream answers none of these questions.

## Table of computed values

```
Temperature 300 K, kT 25.85 meV
Rough In2O3 mass 0.20 m0, gap 2.8 eV
Rough mobility 150 cm2/Vs, film 3 nm
Source Fermi level from barrier top -0.10 eV
Drain bias 0.50 V, source edge -0.20 eV
Total fall top to drain 0.70 eV
Source-side length scale 10 nm
Fall scales: gentle 36, steep 18 nm
N = 2.160e+12 cm^-2
Injection velocity vT = 1.203 x 1e7 cm/s
Profile, x (nm), U (eV), n (1e10 cm^-2), v (1e7 cm/s), J (uA/um)
gentle    0 0.0000 2.2567 1.203 4.3497
gentle    5 0.0134 1.1700 2.320 4.3497
gentle   10 0.0520 0.7572 3.585 4.3497
gentle   15 0.1116 0.5582 4.863 4.3497
steep     0 0.0000 2.2567 1.203 4.3497
steep     5 0.0520 0.7572 3.585 4.3497
steep    10 0.1859 0.4470 6.073 4.3497
steep    15 0.3505 0.3481 7.799 4.3497
At 10 nm steep/gentle velocity ratio 1.6938
At 10 nm steep/gentle density ratio 0.5904
Product of the two ratios 1.000000
sqrt(2U/m), steep at 10 nm 5.718 x 1e7 cm/s
Mean time in 9-11 nm slab, gentle: 5.588 fs
Slab density / top density, gentle: 0.3361
Mean time in 9-11 nm slab, steep: 3.301 fs
Slab density / top density, steep: 0.1986
Drain (Fermi): n 8.402e+12 cm^-2
Drain (Fermi): v 3.208e+04 cm/s
Current (Fermi): top 4.3179, drain 4.3179 uA/um
Barrier lowered 10 meV: current factor 1.4723
Second maximum 10 meV higher: passed 0.6793
Relaxation time 17.06 fs
With collisions, J / ballistic J, gentle: 0.557
With collisions, J / ballistic J, steep: 0.737
With collisions, steep/gentle current 1.32
Quantum J / classical J, gentle: 1.0391
Quantum J / classical J, steep: 1.1114
Fermi J / Maxwell J 0.9927
Nonparabolicity 0.229 1/eV
Nonparabolic/parabolic velocity, steep 10 nm 0.9316
Nonparabolic/parabolic current 1.0044
Gate capacitance 2.0 uF/cm2
Largest source-charge change 4.219e+09 cm^-2
Barrier shift ceiling 0.338 meV, current change 1.32 %
Subband spacing, hard-wall estimate 0.627 eV
Peak field, gentle: 0.167 MV/cm
Peak field, steep: 0.334 MV/cm
Total fall / gap 0.250
```
